# Exchange core polarisation and the induced contact term

## Premises and conventions

I work in atomic units (lengths in $a_0$, energies in hartree) until fields appear in SI units. The nucleus is a point, the electrons are nonrelativistic, spin-orbit coupling is left out, and $g_s=2$.

The zeroth-order Hamiltonian is $H_0=\sum_i h(i)$. Here $h$ is central and independent of spin, and its potential may differ from one $l$ to another. The perturbation is
$$V=\sum_{i<j}\frac{1}{r_{ij}}-\sum_i u(i),$$
where $u$ is the mean-field part already contained in $h$. The orbitals of $h$ are $\phi_i$, with energies $\varepsilon_i$. The $s$ orbitals are real.

The reference state $|0\rangle$ has closed shells plus one half-filled shell $nl$ with $l\ge1$. I take $M_S=S$, so all $2l+1$ open-shell electrons have spin up. This is a single determinant, the only one of its configuration with this $M_S$. It has $L=0$ and $S=(2l+1)/2$.

The spin density at the nucleus is the expectation value of
$$O=\sum_i \sigma_{z,i}\,\delta(\mathbf r_i),\qquad \rho_s=\langle O\rangle=\rho_\uparrow(0)-\rho_\downarrow(0).$$

## Why the restricted model gives $A=0$

The magnetic hyperfine operator has an orbital, a spin-dipolar and a contact part.

- The orbital part has orbital rank 1, so its expectation value vanishes in a state with $L=0$.
- The spin-dipolar part has orbital rank 2 and vanishes for the same reason.
- The contact part is proportional to $\rho_s$. Closed shells with equal orbitals for both spins cancel in $\rho_s$, and the open orbitals vanish at the nucleus because $l\ge1$.

Hence $A=0$. The condition $l\ge1$ is needed: a single $ns$ electron also half-fills its shell, but its density at the nucleus does not vanish.

$V$ commutes with $\mathbf L$ and $\mathbf S$, so the corrected state still has $L=0$. Any $A$ that $V$ induces therefore comes from the contact part.

## First-order spin density

First-order perturbation theory gives
$$\rho_s=2\,\mathrm{Re}\sum_{k\ne0}\frac{\langle0|O|k\rangle\langle k|V|0\rangle}{E_0-E_k}.$$
$O$ is a one-electron operator, so $k$ must be a single excitation. It conserves spin and is nonzero between $s$ orbitals alone. The excitations that remain are $c\sigma\to m\sigma$, from a core $s$ orbital $c$ to an empty $s$ orbital $m$, with $E_0-E_k=\varepsilon_c-\varepsilon_m$ and
$$\langle0|O|k\rangle=\pm\phi_c(0)\phi_m(0)$$
for spin up and down.

In $\langle k|V|0\rangle$ the direct Coulomb terms, the exchange with closed shells and the term in $u$ are equal for both spins. They cancel through the sign $\pm$. Exchange with the open shell acts on spin up alone and contributes $-K_{mc}$ for each unpaired electron. With open orbital $\chi_q$, where $q$ is the magnetic quantum number,
$$K_{mc}=\iint\frac{\phi_m(\mathbf r)\chi_q(\mathbf r)\,\chi_q^*(\mathbf r')\phi_c(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

The two minus signs, from exchange and from the denominator, combine. One unpaired electron therefore induces
$$\sigma=2\sum_{c,m}\frac{\phi_c(0)\phi_m(0)K_{mc}}{\varepsilon_m-\varepsilon_c}.$$

**Angular factor.** I write $\phi_c=P_c(r)/(r\sqrt{4\pi})$ and $\chi_q=P_{nl}(r)Y_{lq}/r$, and expand
$$\frac1{|\mathbf r-\mathbf r'|}=\sum_{k,p}\frac{4\pi}{2k+1}\frac{r_<^k}{r_>^{k+1}}Y_{kp}(\Omega)Y_{kp}^*(\Omega').$$
The two $s$ functions supply $1/4\pi$. Orthonormality of the spherical harmonics leaves $k=l$ and the factor $1/(2l+1)$, for every $q$. Thus $K_{mc}=R^l(c\,nl;nl\,m)/(2l+1)$, with
$$R^l(c\,nl;nl\,m)=\iint P_c(r)P_{nl}(r)\frac{r_<^l}{r_>^{l+1}}P_{nl}(r')P_m(r')\,dr\,dr'.$$

**Result.**
$$\boxed{\;\sigma=2\sum_{c,m}\frac{\phi_c(0)\,\phi_m(0)\,R^l(c\,nl;nl\,m)}{(2l+1)(\varepsilon_m-\varepsilon_c)}\;}$$
The sum over $m$ includes the continuum.

## Contact field and hyperfine constant

In SI units $\rho_s$ is a number density. The contact law for the electronic field at the nucleus is
$$\mathbf B=-\tfrac23\mu_0g_s\mu_B\sum_i\mathbf s_i\,\delta(\mathbf r_i).$$
With $g_s=2$ its mean along $z$ is $-\tfrac23\mu_0\mu_B\rho_s$. The electron spin moment points along $-z$, so the component along that moment is
$$B_\parallel=\tfrac23\mu_0\mu_B\rho_s.$$

For the free $S$ term, $\rho_s=2S\sigma$. With nuclear moment $\boldsymbol\mu_I=g_I\mu_N\mathbf I$, the interaction $-\boldsymbol\mu_I\cdot\mathbf B$ has the form $A\,\mathbf I\cdot\mathbf S$. Comparing the coefficients of $I_z$ at $M_S=S$ gives $AS=\tfrac23\mu_0\mu_Bg_I\mu_N\rho_s$, hence
$$A=\tfrac43\mu_0\mu_B\,g_I\mu_N\,\sigma.$$

## Summing over the excited states

Let $c$ and $c'$ both be occupied. The term with $m=c'$ and the term with the two exchanged have equal numerators and opposite denominators, so they cancel. I may therefore let $m$ run over all $s$ states other than $c$. This changes the division among shells but not the total. Define
$$F_c(\mathbf r)=\sum_{m\ne c}\frac{\phi_m(0)\phi_m(\mathbf r)}{\varepsilon_m-\varepsilon_c}.$$
By completeness in the $s$ space,
$$(h-\varepsilon_c)F_c=\delta(\mathbf r)-\phi_c(0)\phi_c(\mathbf r),\qquad \langle\phi_c|F_c\rangle=0,$$
and the contribution of shell $c$ is $\sigma_c=2\phi_c(0)\langle F_c|K|\phi_c\rangle$.

For the illustration I let $h$ act on $s$ functions with the potential $-Z/r$. For shell $ns$ put $\xi=Zr/n$. Then
$$\phi_n=\phi_n(0)\lambda_ne^{-\xi},\quad \phi_n(0)^2=\frac{Z^3}{\pi n^3},\quad \varepsilon_n=-\frac{Z^2}{2n^2},$$
with $\lambda_1=1$, $\lambda_2=1-\xi$ and $\lambda_3=1-2\xi+\tfrac23\xi^2$.

I write $F_n=e^{-\xi}v_n(\xi)/(2\pi r)$. The delta function requires $v_n(0)=1$, because $-\tfrac12\nabla^2(1/2\pi r)=\delta(\mathbf r)$. For $r>0$ the equation becomes
$$v_n''-2v_n'+\frac{2n}{\xi}v_n=4\xi\lambda_n.$$
The function $\xi\lambda_n$ solves the homogeneous equation. I therefore try
$$v_n=q_n+n\xi\lambda_n(\beta_n-2\ln\xi),$$
which leaves
$$q_n''-2q_n'+\frac{2n}{\xi}q_n=4\xi\lambda_n+2n\left[\frac{2(\xi\lambda_n)'}{\xi}-\frac{\lambda_n}{\xi}-2\lambda_n\right].$$
Any multiple of $\xi\lambda_n$ belongs to $\beta_n$, so I set the linear coefficient of $q_n$ to zero. Matching powers of $\xi$ gives
$$q_1=1-2\xi^2,\quad q_2=1-10\xi^2+2\xi^3,\quad q_3=1-24\xi^2+16\xi^3-\tfrac43\xi^4.$$

The condition $\langle\phi_n|F_n\rangle=0$ reads $\int_0^\infty v_n\xi\lambda_ne^{-2\xi}d\xi=0$. Since $\int_0^\infty\xi^2\lambda_n^2e^{-2\xi}d\xi=\tfrac14$,
$$\beta_n=-\frac4n\int_0^\infty(q_n-2n\xi\lambda_n\ln\xi)\,\xi\lambda_ne^{-2\xi}d\xi=k_n-2\gamma-2\ln2,$$
with $k_1=5$, $k_2=\tfrac32$, $k_3=0$ and Euler's constant $\gamma$.

## Reduction for a 3d electron

I take the normalised radial function
$$P_{3d}=\sqrt{\frac{(2\zeta)^7}{6!}}\;r^3e^{-\zeta r}$$
and set $\kappa_n=n\zeta/Z$. Inserting $F_n$ and $\phi_n$ into $\sigma_n$ gives
$$\sigma_n=\frac45\phi_n(0)^2\iint e^{-\xi}v_n(\xi)P_{3d}(r)\frac{r_<^2}{r_>^3}P_{3d}(r')\,r'\lambda_n(\xi')e^{-\xi'}dr\,dr'.$$
Changing to $\xi$ and $\xi'$ yields
$$\sigma_n=\frac{4Z^2}{5\pi n^2}\frac{(2\kappa_n)^7}{6!}W_n,\qquad W_n=\iint a_n(\xi)\frac{\xi_<^2}{\xi_>^3}d_n(\xi')\,d\xi\,d\xi',$$
where
$$a_n=\xi^3v_ne^{-(1+\kappa_n)\xi},\qquad d_n=\xi^4\lambda_ne^{-(1+\kappa_n)\xi}.$$

I split the plane at $\xi=\xi'$, name the larger variable $\xi$ in both halves and set the smaller one to $s\xi$. The kernel and the Jacobian together give $s^2$:
$$W_n=\int_0^\infty d\xi\int_0^1ds\,s^2\,[a_n(\xi)d_n(s\xi)+d_n(\xi)a_n(s\xi)].$$

## Core contribution to the field in iron metal

On an iron site I use a mean-field model with occupation matrices $n^\uparrow$ and $n^\downarrow$ for the 3d orbitals, up being the majority spin. The first-order exchange difference is linear in $n^\uparrow-n^\downarrow$. By the angular integral above, its $s$–$s$ element vanishes for $q\ne q'$ and is the same for every $q=q'$. So the trace $N_d=\mathrm{Tr}(n^\uparrow-n^\downarrow)$ alone enters, and it need not be an integer:
$$\rho_s=N_d(\sigma_1+\sigma_2+\sigma_3).$$

The compiled spin moment of bcc iron is 2.13 $\mu_B$ per atom (Ekholm 2018). I assume that all of it sits in the 3d shell, so with $g_s=2$, $N_d=$ 2.13. The core $s$ shells are 1s, 2s and 3s, and all other $s$ states of $h$ are taken as empty. The model parameters are an assumed charge $Z=$ 16 for the $s$ functions and an assumed 3d exponent $\zeta=$ 3.5 $a_0^{-1}$. Exchange with conduction $s$ electrons and with neighbouring atoms is not included.

| Shell | $\sigma_n$ per unpaired 3d electron ($a_0^{-3}$) | $B_\parallel$ for the iron moment (T) |
|---|---:|---:|
| 1s | −0.0168 | −1.87 |
| 2s | −0.421 | −47.0 |
| 3s | 0.179 | 19.9 |
| Sum | −0.259 | −28.9 |

A positive entry in the last column is a field along the atom's spin moment, a negative entry a field against it. The shell rows use the division in which $m$ runs over all $s$ states other than $c$.

The core contribution in this model of iron metal is thus
$$B_\parallel=\tfrac23\mu_0\mu_BN_d\,(\sigma_1+\sigma_2+\sigma_3)=$$
−28.9 T. It rests on the assumed $Z$ and $\zeta$ and is the model's value.